Local expectation values in the projector-augmented-wave method

1. Two bumps on a line

Let ψ̃(x) be a real, smooth function. Let b₁(x) and b₂(x) be bumps that vanish outside the intervals Ω₁ and Ω₂. Build a more structured function

ψ = (1 + b₁ + b₂) ψ̃

and ask for ∫ v ψ² dx, where v(x) is an ordinary potential. Expanding the square and regrouping,

(1 + b₁ + b₂)² = 1 + 2b₁ + b₁² + 2b₂ + b₂² + 2b₁b₂
= 1 + [(1 + b₁)² − 1] + [(1 + b₂)² − 1] + 2b₁b₂.

If the intervals do not overlap, b₁b₂ = 0 at every point. Then

∫ v ψ² dx = ∫ v ψ̃² dx + Σ_a ∫_Ωa v [((1 + b_a)ψ̃)² − ψ̃²] dx.

The first term is what the smooth function gives everywhere. Each correction removes the smooth contribution inside one interval and puts the structured one in its place. Two properties were used: the bumps do not overlap, and v multiplies at a single point, so different places are not coupled.

If the intervals overlap, the right side lacks 2∫ v b₁b₂ψ̃² dx. For a size, take −1 ≤ x ≤ 1 with

ψ̃ = 1 + 0.3x − 0.5x², v = 1/(x² + 0.1),
b_a = [1 − ((x − x_a)/0.3)²]² for |x − x_a| < 0.3.

With centres at ±0.4 the missing term is zero. With centres at ±0.15 a sum over 801 points gives 0.950 in the units of the model.

2. Waves, projectors and the difference function

In three dimensions the intervals become spheres Ω_a of radius r_a around the nuclei R_a. They do not overlap. Each sphere carries three sets of functions:

– all-electron partial waves φ_i, with the nodes and steep parts near the nucleus;
– pseudo partial waves φ̃_i, smooth inside Ω_a and equal to φ_i outside, with matching value and slope at r_a;
– projectors p_i, which vanish outside Ω_a and obey ⟨p_i|φ̃_j⟩ = δ_ij.

The index i includes the angular momentum (l,m) and a counter for several waves in one channel. From a smooth state ψ̃ form

c_i = ⟨p_i|ψ̃⟩,
ψ̃¹_a = Σ_i c_i φ̃_i, ψ¹_a = Σ_i c_i φ_i (i on atom a),
d_a = ψ¹_a − ψ̃¹_a.

The all-electron state is defined by

ψ = ψ̃ + Σ_a d_a.

Since φ_i = φ̃_i outside the sphere, d_a = 0 there. At the surface d_a also vanishes in value and slope. It plays the part of b_aψ̃ in the first section.

The waves are called complete for a state if

ψ̃ = ψ̃¹_a inside Ω_a, for every a.

This concerns the states considered and not every function. It implies ψ = ψ̃ + ψ¹_a − ψ̃¹_a = ψ¹_a inside the sphere.

3. What local means

Write ⟨f|A|g⟩_Ω for a matrix element integrated over a region Ω. The Hermitian operator A is local if this integral uses f, g and their derivatives at one and the same point. Two cases are

⟨f|v|g⟩_Ω = ∫_Ω f* v g d³r, with v real,
⟨f|T|g⟩_Ω = ½ ∫_Ω ∇f*·∇g d³r (atomic units).

A matrix element over all space is then the sum over its regions, and it vanishes if f and g are nonzero in separate regions.

The kinetic energy can also be written with −½∇². Integration by parts in one sphere gives

½ ∫_Ω |∇f|² d³r = −½ ∫_Ω f*∇²f d³r + ½ ∮ f* ∂f/∂r dS.

The surface term contains only value and slope at r_a. These agree for ψ¹_a and ψ̃¹_a, so it cancels in their difference. Either form may be used for the corrections, provided both waves are treated alike.

4. The expansion before any approximation

Insert ψ = ψ̃ + Σ_a d_a on both sides of A:

⟨ψ|A|ψ⟩ = ⟨ψ̃|A|ψ̃⟩
+ Σ_a [⟨d_a|A|ψ̃⟩ + ⟨ψ̃|A|d_a⟩ + ⟨d_a|A|d_a⟩]
+ Σ_{a≠b} ⟨d_a|A|d_b⟩.

For a local operator and separate spheres the last line is zero, and every element containing d_a reduces to an integral over Ω_a. There, split the smooth state into its expansion and a residual,

ψ̃ = ψ̃¹_a + ρ_a.

The bracket for atom a becomes, with all integrals over Ω_a,

⟨d_a|A|ψ̃¹_a⟩ + ⟨ψ̃¹_a|A|d_a⟩ + ⟨d_a|A|d_a⟩ + ⟨d_a|A|ρ_a⟩ + ⟨ρ_a|A|d_a⟩.

The first three terms follow from ψ¹_a = ψ̃¹_a + d_a:

⟨ψ¹_a|A|ψ¹_a⟩ = ⟨ψ̃¹_a|A|ψ̃¹_a⟩ + ⟨d_a|A|ψ̃¹_a⟩ + ⟨ψ̃¹_a|A|d_a⟩ + ⟨d_a|A|d_a⟩.

They therefore equal ⟨ψ¹_a|A|ψ¹_a⟩ − ⟨ψ̃¹_a|A|ψ̃¹_a⟩. The last two are complex conjugates of each other because A is Hermitian. Hence

⟨ψ|A|ψ⟩ = ⟨ψ̃|A|ψ̃⟩ + Σ_a [⟨ψ¹_a|A|ψ¹_a⟩_Ωa − ⟨ψ̃¹_a|A|ψ̃¹_a⟩_Ωa] + Σ_a 2Re⟨d_a|A|ρ_a⟩_Ωa. (1)

Completeness has not been used. It enters now: if ρ_a = 0 throughout Ω_a, its gradient vanishes there too, and the last sum is zero. Writing out the expansions,

⟨ψ|A|ψ⟩ = ⟨ψ̃|A|ψ̃⟩ + Σ_a Σ_ij c_i* c_j [⟨φ_i|A|φ_j⟩_Ωa − ⟨φ̃_i|A|φ̃_j⟩_Ωa]. (2)

This is the augmentation formula. The square bracket belongs to the atom and can be tabulated once if A is the same in each environment. The environment enters through c_i.

For several orthonormal orbitals with occupations f_n, multiply (2) by f_n and add; c_i*c_j is replaced by Σ_n f_n c_ni* c_nj. Frozen core orbitals, orthogonal to the valence orbitals, add their own expectation values.

5. Three readings of the formula

Norm. With A = 1,

1 = ⟨ψ̃|ψ̃⟩ + Σ_a Q_a, Q_a = ∫_Ωa (|ψ¹_a|² − |ψ̃¹_a|²) d³r.

The smooth state need not have norm one. Q_a is the weight that the smooth state lacks in sphere a. It is negative if the smooth wave holds more weight there than the all-electron wave.

A slowly varying potential. Inside a sphere write v(r) ≈ v(R_a) + (r − R_a)·∇v(R_a). The correction becomes

v(R_a) Q_a + ∇v(R_a)·∫_Ωa (r − R_a)(|ψ¹_a|² − |ψ̃¹_a|²) d³r,

up to second derivatives of v. If v = v₀ everywhere, the sum is v₀(⟨ψ̃|ψ̃⟩ + Σ_a Q_a) = v₀, as it must be. The smooth term alone would give the wrong shift whenever its norm differs from one.

Density at a nucleus. With A = δ(r − R_a),

|ψ(R_a)|² = |ψ̃(R_a)|² + |ψ¹_a(R_a)|² − |ψ̃¹_a(R_a)|².

For complete waves the first and third terms cancel, and the all-electron wave alone supplies the result. Waves with l > 0 vanish at the nucleus, so only l = 0 enters.

6. A weaker demand for spherical operators

Suppose the waves are complete in the channels l ≤ L and absent above. Then d_a contains l ≤ L and ρ_a contains l > L. For an operator spherical about R_a, the angular integral in ⟨d_a|A|ρ_a⟩ vanishes because spherical harmonics of different l are orthogonal. For the kinetic energy the same holds for their angular gradients:

∫ ∇_Ω Y*_lm·∇_Ω Y_l′m′ dΩ = l(l + 1) δ_ll′ δ_mm′.

The omitted channels then do no harm, since the smooth state already describes them. A potential centred on another atom is not spherical about R_a. It couples different l, and a remainder can survive.

7. Removing the Coulomb singularity from the smooth part

The term ⟨ψ̃|1/r|ψ̃⟩, with r measured from a nucleus, is awkward on a uniform grid although ψ̃ is smooth. Choose a smooth ṽ(r) that equals 1/r outside Ω_a, and let B = ṽ − 1/r. This B vanishes outside the sphere. With complete waves ψ̃ = ψ̃¹_a inside, so

⟨ψ̃|B|ψ̃⟩ − ⟨ψ̃¹_a|B|ψ̃¹_a⟩_Ωa = 0.

Adding this zero to (2) changes 1/r into ṽ in both pseudo terms:

⟨ψ|1/r|ψ⟩ = ⟨ψ̃|ṽ|ψ̃⟩ + ⟨ψ¹_a|1/r|ψ¹_a⟩_Ωa − ⟨ψ̃¹_a|ṽ|ψ̃¹_a⟩_Ωa + (corrections of the other spheres, with 1/r).

The split between smooth part and correction now depends on ṽ; the sum does not. For incomplete waves the added quantity is 2Re⟨ψ̃¹_a|B|ρ_a⟩ + ⟨ρ_a|B|ρ_a⟩. If ρ_a holds only omitted high-l channels, the first piece vanishes and a second-order piece remains.

8. Finding the smooth state from a known orbital

To try the formula on a known ψ, one needs ψ̃. Let M_ji = ⟨p_j|φ_i⟩, assume that this matrix can be inverted, and solve

Σ_i M_ji c_i = ⟨p_j|ψ⟩.

Then set ψ̃ = ψ − Σ_a Σ_i c_i(φ_i − φ̃_i). These c_i are the projections of ψ̃, because

⟨p_j|ψ̃⟩ = ⟨p_j|ψ⟩ − Σ_i M_ji c_i + Σ_i δ_ji c_i = c_j.

The spheres separate since the difference function of one atom vanishes in the sphere of another. If ψ = Σ_i β_i φ_i inside Ω_a, the linear system gives c_i = β_i and ψ̃ = Σ_i β_i φ̃_i. Completeness for ψ thus carries over to ψ̃.

9. Silicon monoxide: the numbers

Take the SiO molecule at a bond length of 1.51 Å, with all electrons, the local density approximation (VWN correlation) and the def2-TZVP Gaussian basis. The spheres have radii 0.90 Å (Si) and 0.60 Å (O), which leaves a gap of

1.51 − 0.90 − 0.60 = 0.01 Å.

The three occupied valence σ orbitals lie at −23.27, −10.74 and −7.54 eV. The state ψ is the highest of them.

The partial waves are the l = 0, 1, 2 components, about each nucleus, of the lowest and the highest of these orbitals. In these channels the set is complete for both. Each pseudo wave is r^l times a polynomial with four even powers, matched at r_a in value and three derivatives. The projectors are combinations of the pseudo waves times x⁴(1 − x²), with x = r/r_a.

The smooth part is summed on a uniform grid of spacing 0.12 Å, with ṽ for the Coulomb operator of Si. The sphere terms use Gauss–Legendre quadrature. The direct value comes from analytic Gaussian integrals. The orbital itself was computed with density fitting for the Coulomb repulsion. Such numerical settings can move its kinetic energy by a few hundredths of an eV, but both sides of the comparison use the same orbital. The Coulomb entry is ⟨1/r_Si⟩ expressed as an energy; multiplying it by −14 gives the attraction to the Si nucleus.

Norm:
0.94107 + 0.05893 = 1.00000; direct 1.00000

Kinetic energy:
27.0425 + 28.3762 = 55.4187 eV; direct 55.4189 eV (2.0366 hartree)

Coulomb scale:
10.7874 + 1.8984 = 12.6857 eV (from unrounded terms); direct 12.6860 eV

Density at the Si nucleus:
0.0105 + 3.4664 = 3.4770 Å⁻³ (from unrounded terms); direct 3.4770 Å⁻³

The smooth orbital holds 94% of the norm but 49% of the kinetic energy and 0.3% of the density at the Si nucleus. How much augmentation matters depends on the operator. The shares also depend on the spheres: with radii 0.75 Å (Si) and 0.50 Å (O) they become about 96%, 57% and less than 0.01%, while the sums stay the same up to the grid error. By the reading in section 5, a uniform potential shift of 1 eV would appear as 0.941 eV in the smooth term; the spheres supply the other 0.059 eV.

Now put the bare all-electron orbital on the same grid, with 1/r in place of ṽ. The errors relative to the direct values are −0.0012 in the norm, −0.89 eV (−1.6%) in the kinetic energy and −0.42 eV (−3.3%) in the Coulomb scale. These sizes depend on where the grid points fall relative to the nuclei: after a shift of half a spacing along the bond, the two energy errors are about −2.2 and −0.17 eV. With augmentation on the original grid they are only about 0.0001 and 0.0002 eV in size, and no larger after the shift. Smaller spheres leave a less smooth orbital: with radii 0.75 and 0.50 Å the kinetic error on this grid is about 0.002 eV. The steep parts have moved from the uniform grid to the spheres, where radial quadrature resolves them.

10. Incomplete waves

Equation (1) predicts the error of the formula for any finite set:

error = formula − direct = −Σ_a 2Re⟨d_a|A|ρ_a⟩_Ωa.

It is linear in the residual and has no fixed sign. In what follows the smooth part is integrated on an atom-centred grid with the plain 1/r, so that sharp residuals are resolved too.

For the highest σ orbital and the set of section 9, the Coulomb error is −0.00004 eV, and the remainder gives the same value. By section 6 it cannot come from the Si sphere, where the operator is spherical. It comes from the O sphere, where 1/r_Si couples the included channels to the omitted ones.

Next replace the set by free-atom waves: for each l ≤ 2 the valence orbital, or the valence orbital and the next one. For l = 2, which has no occupied valence orbital, the lowest one or two serve. All are computed in the LDA potential of a spherical minimal-basis atomic density, with the same Gaussian basis. In this basis the d waves and the second s and p waves have positive energies. They do not represent bound states of the atom, and their shapes depend on the basis; with more diffuse functions the second s level even becomes weakly bound. The errors for the same orbital are as follows.

One free-atom wave per channel:
norm +0.0013; kinetic +0.607 eV; Coulomb +0.015 eV; Si density −0.107 Å⁻³

Two free-atom waves per channel:
norm +0.0006; kinetic +0.135 eV; Coulomb +0.005 eV; Si density +0.062 Å⁻³

The separately computed remainder reproduces each energy error to about 0.0001 eV. Relative to the direct values, the second wave lowers the kinetic error from 1.1% to 0.24%, and the size of the density error from 3.1% to 1.8%. The density error also changes sign.

The set of section 9 can also be applied to the middle σ orbital, which was not used to build it. The kinetic error is then −0.270 eV and the density error +0.266 Å⁻³ (about 1.3% of this orbital's own density at Si), although the orbital energy lies between the two reference energies. The density error equals −2Re[d_a*(R_a)ρ_a(R_a)] at Si. It can be nonzero only if ρ_a has an l = 0 part, so the two s waves at Si do not span the s component of this third orbital. Completeness for two states does not carry over to another merely because its energy lies between theirs.

11. Nonlocal operators

Let a Hermitian operator have a kernel K(r,r′), so that

⟨f|K|g⟩ = ∫∫ f*(r) K(r,r′) g(r′) d³r d³r′.

Even with complete waves and separate spheres, d_a at a point r in Ω_a is now coupled to ψ̃ at a point r′ outside Ω_a. With the atomic terms still restricted to their own spheres, the formula lacks

Σ_a 2Re⟨d_a|K|ψ̃_out,a⟩ + Σ_{a≠b} ⟨d_a|K|d_b⟩,

where ψ̃_out,a is the part of ψ̃ outside Ω_a. In the line model with centres at ±0.4 and K = exp(−|x − x′|/0.3), direct value minus formula is 0.204 in model units. It is positive because ψ̃, the bumps and K are nowhere negative there.

A kernel that acts only when r and r′ lie in the same sphere produces neither term, and for it formula (2) still holds with complete waves. A long-ranged kernel needs the extra terms or a different treatment.

12. Beside real calculations

SiO is the volatile product when silicon reduces its own oxide at high temperature. The chosen bond length is close to that of the free molecule, roughly 1.5 Å; in solid silica the Si–O distance is roughly 1.6 Å, so the same spheres would have more room. At the bond length used here, noticeably larger spheres would overlap. The formula then lacks ⟨d_a|A|d_b⟩ terms, whose size for SiO was not computed here. Practical wave sets are also finite: with the free-atom sets above, this moves the kinetic energy of the orbital by 0.61 or 0.13 eV.

The direct values are themselves values of a model. Three changes were estimated by one diagonalization each, at the fixed LDA density and fixed bond length, so the response of the density is missing. The entries are changes in orbital energy, kinetic energy and density at the Si nucleus:

Scalar relativity: −0.03 eV; +0.23 eV; −3.2%
Uncontracted basis: −0.006 eV; +0.13 eV; +1.3%
PBE in place of LDA: +0.08 eV; −0.54 eV; −2.6%

The missing response can be larger than the entry itself: a self-consistent PBE calculation changes the density at Si by about −7%, not −2.6%. The relativistic entry uses a spin-free two-component Hamiltonian in a basis contracted for nonrelativistic atoms, and it leaves the measured operators untransformed. Even the sign of its density change is not physical: in the uncontracted basis the change is about +13%, and about +3% once the density operator is transformed too. Gaussian functions also lack the cusp at a nucleus. The density of 3.48 Å⁻³ is therefore the value for this orbital in this basis and no prediction of a measured contact density. With separate spheres and complete waves, formula (2) reproduces the value for the underlying all-electron orbital; it cannot repair the functional, the basis or the Hamiltonian from which that orbital came.
